**Pulse accumulation in time-domain thermoreflectance: comments in the margin**

Signs and symbols. Pump pulses arrive at the times nT, and ω_s = 2π/T. The pump is modulated at ω₀, with 0 < ω₀ < ω_s/2, and φ = ω₀T, so that 0 < φ < π. Each probe pulse arrives a delay τ after a pump pulse. The surface temperature rise after one pulse of unit absorbed energy per area is h(t). It is zero for t < 0, starts at the finite value h(0+), and never increases as it goes to zero. Pulses are taken as infinitely short, and sample and detector as linear. The time factor is exp(+iωt), H(ω) = ∫₀^∞ h(t) exp(−iωt) dt, and the lock-in signal is V = V_in + iV_out.

**1. Beside "the lock-in picks out ω₀"**

Problem. The pump delivers the energies per area Q_n = Q(1 + cos ω₀nT). The lock-in multiplies each probe reading by 2 exp(−iω₀t), taken at the arrival time of that probe pulse, and averages over many pulses. Find V, and show where the condition ω₀ < ω_s/2 enters.

Solution. The probe pulse k arrives at t_k = kT + τ and meets the temperature rise

θ(t_k) = Σ_n Q_n h(t_k − nT).

Put q = k − n and split the cosine into two exponentials. After multiplication by 2 exp(−iω₀t_k), three parts remain:

- From exp(+iω₀nT): Q h(qT + τ) exp[−iω₀(qT + τ)]. This does not depend on k and survives the average.
- From the constant 1: a term with the factor exp(−iφk). Its average vanishes, because φ is not a multiple of 2π.
- From exp(−iω₀nT): a term with the factor exp(−2iφk). Its average vanishes, because 2φ is not a multiple of 2π. This is the place where 0 < φ < π is used.

With a real, nonzero factor g for probe power, reflectance coefficient and gain,

V = gQ Z(τ),  Z(τ) = Σ_q h(qT + τ) exp[−iω₀(qT + τ)].

One gap remains. The constant part contains Σ_q h(qT + τ), which diverges if h falls as slowly as t^(−1/2). Replace h(t) by h(t) exp(−εt), a weak heat loss, average first, and then let ε → 0. The constant part is gone by then. The sum Z converges by Dirichlet's test, and Abel's theorem says that its damped form tends to it.

**2. Beside "by Poisson summation"**

Problem. Show that

Σ_m H(ω₀ + mω_s) exp(imω_sτ) = T Σ_q h(qT + τ) exp[−iω₀(qT + τ)],

also for an h that is not absolutely integrable.

Solution. Replacing τ by τ + T shifts q by one and leaves Z unchanged. Z therefore has the period T in τ, and its Fourier coefficients are

(1/T) ∫₀^T Z(τ) exp(−imω_sτ) dτ.

Since exp(−imω_sqT) = 1, the factor exp(−imω_sτ) may be written exp[−imω_s(qT + τ)]. The pieces of length T then join into one integral over t = qT + τ:

(1/T) ∫₀^∞ h(t) exp[−i(ω₀ + mω_s)t] dt = H(ω₀ + mω_s)/T.

The Fourier series of Z, multiplied by T, is the statement.

Two steps need a reason. The first is the exchange of sum and integral. Any run of consecutive terms exp(−iφq) adds up to at most 1/sin(φ/2) in magnitude. As h does not increase, the remainder of Z from q = N on is at most h(NT)/sin(φ/2) for N ≥ 1. This bound is the same for all τ between 0 and T and goes to zero, so the sum may be integrated term by term.

The second is the convergence of the series. Summation by parts turns Σ_q h(qT + τ) exp(−iφq) into a sum of the differences h(qT + τ) − h(qT + T + τ) with coefficients no larger than 1/sin(φ/2). Over one period the total variation of that sum is at most 2h(0+)/sin(φ/2). The smooth factor exp(−iω₀τ) keeps the variation finite. By Jordan's theorem the series, summed from m = −M to M with M → ∞, converges to Z where Z is continuous and to the mean of the two one-sided values at a jump.

**3. Beside "V_out is continuous at zero delay"**

Problem. Find the change of V across τ = 0. What does the frequency sum give at τ = 0 itself? What follows if the lock-in phase is off by δ?

Solution. For τ slightly negative the term q = 0 is zero, because the probe comes before the pump pulse. For τ slightly positive it is h(τ) exp(−iω₀τ), which tends to h(0+). If h is continuous for t > 0, the terms with q ≥ 1 are continuous there, and by the uniform bound of comment 2 so is their sum. Hence

Z(0+) − Z(0−) = h(0+).

This is a real number. V_in jumps by gQ h(0+), the rise caused by a single pulse of energy Q, and V_out does not jump.

At τ = 0 the symmetric frequency sum gives T[Z(0+) + Z(0−)]/2. The value just after the pulse is therefore obtained by adding T h(0+)/2 to the frequency sum.

A phase error multiplies V by exp(iδ). The out-of-phase channel then jumps by gQ h(0+) sin δ. Its continuity thus fixes δ up to a multiple of π, and such a multiple changes only the common sign of both channels.

**4. Beside "take the ratio"**

Problem. Let ρ = −V_in/V_out, with V_out ≠ 0. Which factors drop out? What would ρ be if each probe pulse saw a single pump pulse? What changes if the delay is made by shortening the pump path behind the modulator?

Solution. The real factor gQ multiplies both channels, so

ρ = −Re Z/Im Z.

Pump energy, probe power, reflectance coefficient and gain are gone.

With the term q = 0 alone, Z = h(τ) exp(−iω₀τ) and ρ = cot ω₀τ. The function h has cancelled as well. In this ratio the information about the sample therefore enters through the earlier pulses, q ≥ 1, which add to the latest one with other phases.

Now let the pump path behind the modulator be shorter by τ. The pulse n still carries the modulation phase ω₀nT, but it arrives at nT − τ, while the probe arrives at kT. The steps of comment 1 give

Z′(τ) = Σ_q h(qT + τ) exp(−iω₀qT) = exp(iω₀τ) Z(τ).

Write Z = |Z| exp(−iψ), so that ρ = cot ψ. The new ratio is cot(ψ − ω₀τ), or

ρ′ = (ρ + tan ω₀τ)/(1 − ρ tan ω₀τ).

The jump at τ = 0 is the same for Z and Z′. Away from zero delay the model must use the phase factor that belongs to the optical path.

**5. Beside "insert the thermal model"**

Problem. A metal film with heat capacity per area C_f has a uniform temperature and touches a half-space without interface resistance. The half-space has conductivity Λ and heat capacity per volume c. Heat flows along the normal only. Find H(ω), and write h(t) as a sum of decaying exponentials.

Solution. In the half-space the diffusion equation with the factor exp(iωt) has the decaying solution exp(−kz), with k = √(iωc/Λ) and Re k > 0. The flux into it, per unit surface temperature, is Λk = √(iωΛc). The energy balance of the film for unit input reads iωC_f H + √(iωΛc) H = 1, so

H(ω) = 1/[iωC_f + √(iωΛc)].

Define the film time t_f = C_f²/(Λc). The claim is

h(t) = (2/πC_f) ∫₀^∞ exp(−v²t/t_f)/(1 + v²) dv for t > 0.

To check it, transform each exponential with s = iω. This gives 1/(s + v²/t_f). With b = √(st_f) and Re b > 0,

∫₀^∞ dv/[(1 + v²)(b² + v²)] = π/[2b(1 + b)].

The transform is therefore t_f/[C_f b(1 + b)] = 1/[C_f(s + √(s/t_f))], which is H. Three properties can be read off: h(0+) = 1/C_f, h decreases, and h goes to zero. The premises of comments 1 to 3 are met.

**6. Beside "the sum is evaluated numerically"**

Problem. Sum the pulses for the film of comment 5 in closed form under the integral. Show that V_out/(gQ) is negative for 0 ≤ τ < T, with the value at τ = 0 taken as the limit from above.

Solution. Set u = exp(−v²T/t_f). For each v the pulses form a geometric series with ratio u exp(−iφ). Its partial sums are at most 2/|1 − u exp(−iφ)| in magnitude. This is bounded for all v, because 0 < φ < π keeps the denominator away from zero, so sum and integral may be exchanged:

C_f Z(τ) = (2/π) ∫₀^∞ exp(−v²τ/t_f) exp(−iω₀τ)/{(1 + v²)[1 − u exp(−iφ)]} dv.

Make the denominator real with D = 1 − 2u cos φ + u². Then

C_f Re Z = (2/π) ∫₀^∞ exp(−v²τ/t_f) [cos ω₀τ − u cos(φ − ω₀τ)]/[(1 + v²)D] dv,

C_f Im Z = −(2/π) ∫₀^∞ exp(−v²τ/t_f) [sin ω₀τ + u sin(φ − ω₀τ)]/[(1 + v²)D] dv.

For 0 ≤ τ < T both ω₀τ and φ − ω₀τ lie between 0 and π. The first sine is not negative and the second is positive, so Im Z < 0. The minus sign in ρ thus gives ρ the sign of Re Z.

The prefactor 1/C_f cancels in ρ. Yet C_f stays in t_f. At given T, τ and ω₀ the ratio depends on the sample through t_f alone, so it can yield the product Λc when C_f is known, and Λ when c is known too.

**7. Beside "the modulation frequency is varied": an InGaAs alloy**

Problem. A model of an InGaAs alloy under a metal film has the assumed values C_f = 0.2 J/(m² K), c = 1.5 × 10⁶ J/(m³ K) and Λ = 5 W/(m K). For comparison, a second assumed conductivity is Λ = 4 W/(m K). The pulse rate is 80 MHz and the delay is 100 ps. The modulation frequencies f₀ = ω₀/2π are 1, 3 and 10 MHz.

(a) Find the depth of the temperature wave at f₀ and the ratio ρ.
(b) Made-up readings agree with the first conductivity at the two lower frequencies, but lie 3 % below its ratio at the highest one. Which conductivity fits that last reading?

Solution. (a) The pulse period is T = 12.5 ns, and the film times are 5.33 ns for the first conductivity and 6.67 ns for the second. From comment 5, the wave at ω₀ falls to 1/e of its surface amplitude at the depth 1/Re k = √[Λ/(πcf₀)]. The integrals of comment 6 give:

- f₀ = 1 MHz: φ = 0.0785, depth 1030 nm, ρ = 1.159 for the first conductivity and 1.103 for the second.
- f₀ = 3 MHz: φ = 0.236, depth 595 nm, ρ = 1.360 and 1.271.
- f₀ = 10 MHz: φ = 0.785, depth 326 nm, ρ = 2.034 and 1.882.

The depths belong to the first conductivity. In this model ρ rises from each listed frequency to the next, and at each of them the larger conductivity gives the larger ratio.

The single-pulse formula of comment 4 would give cot ω₀τ = 159 at 10 MHz, whatever the conductivity. If the delay is made in the pump path behind the modulator, the first conductivity gives ρ′ = 2.067 there instead of 2.034.

(b) Between the two conductivities, interpolate ln ρ linearly in ln Λ at 10 MHz. The slope is

S = ln(ρ_first/ρ_second)/ln(Λ_first/Λ_second) = 0.348.

The lowered reading then corresponds to Λ = Λ_first (1 − 3 %)^(1/S) = 4.58 W/(m K). Put back into the integrals, this value reproduces the reading to within 0.2 %.

Used at 1 MHz, the same value would lower the ratio by 1.9 % from the reading there. The first conductivity thus meets the reading at 1 MHz and misses the one at 10 MHz, and the interpolated conductivity does the opposite. Each of these fits treats Λ as a constant for all the harmonics ω₀ + mω_s, so the second value is an apparent conductivity of the model at that modulation frequency.